# Smoothing length of free thermal paths, with a silicon interface example: test program

```python
"""Result under test: a point of a free closed thermal path is Gaussian about
the path centroid, with variance sigma^2 = hbar^2/(12 m k T).
m: mass along one axis, T: temperature, beta = 1/(k T), u: imaginary time
divided by hbar*beta.  Reduced tests use hbar = m = beta = 1 unless stated.
The example smooths a silicon/oxide well; energies in eV, lengths in nm."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros, ndtr


# Pinned paths: invert the quadratic form made by a product of free kernels.
slices = 40
form = slices * (2*np.eye(slices-1) - np.eye(slices-1, k=1)
                 - np.eye(slices-1, k=-1))
pinned_cov = np.linalg.inv(form)
u = np.arange(1, slices) / slices
bridge = np.minimum.outer(u, u) - np.outer(u, u)
assert np.allclose(pinned_cov, bridge, atol=1e-11)


# Closed rings: covariance of bead positions relative to their mean.
def ring_covariance(beads):
    shift = np.roll(np.eye(beads), 1, axis=0)
    return np.linalg.pinv(beads * (2*np.eye(beads) - shift - shift.T),
                          rcond=1e-10, hermitian=True)


ring_var = {n: ring_covariance(n)[0, 0] for n in (4, 8, 16, 128)}
for n, value in ring_var.items():
    assert abs(value - (1 - 1/n**2)/12) < 1e-10
u_ring = np.arange(128) / 128
correlation = 1/12 - u_ring*(1-u_ring)/2
# The finite ring differs from the continuous path by order 1/beads^2.
assert np.max(np.abs(ring_covariance(128)[0] - correlation)) < 1/128**2
modes = np.arange(1, 200001)
mode_sum = np.sum(2/(2*np.pi*modes)**2)
assert abs(mode_sum - 1/12) < 1e-6


# Operator test of the Gaussian: thermal density at x=0 in potential s*x.
def density_at_origin(slope):
    step = 0.02
    x = np.arange(-300, 301) * step
    energy, vec = eigh_tridiagonal(1/step**2 + slope*x,
                                   np.full(600, -0.5/step**2))
    return np.sum(vec[300]**2 * np.exp(-energy)) / step


free_density = density_at_origin(0.0)
operator_var = {}
for slope in (1.0, 2.0, 3.0):
    log_ratio = np.log(density_at_origin(slope)/free_density)
    operator_var[slope] = 2*log_ratio/slope**2
    # Finite-difference error is of order step^2.
    assert abs(operator_var[slope]*12 - 1) < 2e-3


# Smooth anharmonic well: order in hbar of the error left by smoothing.
def quartic(x):
    return x**2/2 + 0.1*x**4


def log_z_exact(hbar, size=300):
    lower = np.diag(np.sqrt(np.arange(1, size+10)), 1)
    x = np.sqrt(hbar/2)*(lower + lower.T)
    diff = lower.T - lower
    x2 = x @ x
    ham = -hbar/4*(diff @ diff) + x2/2 + 0.1*(x2 @ x2)
    return np.log(np.sum(np.exp(-np.linalg.eigvalsh(ham[:size, :size]))))


def log_z_centroid(hbar, variance):
    x = np.linspace(-8, 8, 4001)
    node, weight = np.polynomial.hermite_e.hermegauss(8)
    weight = weight/weight.sum()
    smooth = quartic(x[:, None] + np.sqrt(variance)*node) @ weight
    return np.log(np.sum(np.exp(-smooth))*(x[1]-x[0])
                  / (np.sqrt(2*np.pi)*hbar))


err_classical, err_smooth = [], []
for hbar in (0.4, 0.2):
    reference = log_z_exact(hbar)
    err_classical.append(log_z_centroid(hbar, 0.0) - reference)
    err_smooth.append(reference - log_z_centroid(hbar, hbar**2/12))
assert min(err_smooth) > 0
ratio_classical = err_classical[0]/err_classical[1]
ratio_smooth = err_smooth[0]/err_smooth[1]
assert abs(ratio_classical - 4) < 0.3
assert abs(ratio_smooth - 16) < 1.5

# Silicon example; field, barrier and material data are rough typical values.
mass_l, mass_t, temp = 0.916, 0.19, 300.0
field, barrier = 0.05, 3.1             # V/nm and eV
eps_si, eps_ox, oxide_mass = 11.7, 3.9, 0.5
nonparabolicity = 0.5                 # 1/eV
oxide_breakdown = 10.0                # MV/cm
hot_temp = 1000.0                     # K
kt = sc.k*temp/sc.e
kinetic = sc.hbar**2/(2*sc.m_e)/sc.e*1e18   # eV nm^2


def smoothing_length(mass, temperature):
    return sc.hbar/np.sqrt(12*mass*sc.m_e*sc.k*temperature)*1e9


sigma = smoothing_length(mass_l, temp)
wavelength = sc.h/np.sqrt(2*np.pi*mass_l*sc.m_e*sc.k*temp)*1e9
assert abs(wavelength**2/sigma**2/(24*np.pi) - 1) < 1e-10


def smoothed_well(x, slope):
    z = x/sigma
    normal = np.exp(-z**2/2)/np.sqrt(2*np.pi)
    return barrier*ndtr(-z) + slope*(x*ndtr(z) + sigma*normal)


def raw_well(x):
    return barrier if x < 0 else field*x


for x0 in (-0.3, 0.7, 1.5):
    def integrand(y):
        return (raw_well(x0+y)*np.exp(-y**2/(2*sigma**2))
                / (sigma*np.sqrt(2*np.pi)))
    direct = (quad(integrand, -10*sigma, -x0)[0]
              + quad(integrand, -x0, 10*sigma)[0])
    assert abs(direct - smoothed_well(x0, field)) < 1e-7


def smoothed_thermal(slope):
    x = np.linspace(-3, 25, 28001)
    weight = np.exp(-smoothed_well(x, slope)/kt)
    z = weight.sum()*(x[1]-x[0])/wavelength
    return z, np.sum(x*weight)/weight.sum()


def quantum_thermal(slope, mass_oxide):
    step = 0.01
    edge = np.arange(-200, 2501)*step
    x = edge[:-1] + step/2
    inv_mass = np.where(edge < 0, 1/mass_oxide, 1/mass_l)
    inv_mass[200] = (1/mass_oxide + 1/mass_l)/2
    potential = np.where(x < 0, barrier, slope*x)
    diagonal = kinetic*(inv_mass[:-1]+inv_mass[1:])/step**2 + potential
    energy, vec = eigh_tridiagonal(
        diagonal, -kinetic*inv_mass[1:-1]/step**2,
        select='v', select_range=(0.0, 1.0))
    occupation = np.exp(-energy/kt)
    z = occupation.sum()
    density = (vec**2) @ occupation/z
    ground_kinetic = energy[0] - np.sum(potential*vec[:, 0]**2)
    return (z, np.sum(x*density), energy[0], energy[1],
            density[x < 0].sum(), ground_kinetic)


z_q, depth_q, e0, e1, leak, kin0 = quantum_thermal(field, mass_l)
z_s, depth_s = smoothed_thermal(field)
z_c, depth_c = kt/field/wavelength, kt/field
assert z_s < z_q
airy = -ai_zeros(1)[0][0]*(kinetic/mass_l)**(1/3)*field**(2/3)
penetration = np.sqrt(kinetic/mass_l/(barrier-e0))
# A weakly penetrable wall acts as a hard wall moved by the decay length.
assert abs(e0 - (airy - field*penetration)) < 1e-3
minimum = minimize_scalar(lambda x: smoothed_well(x, field),
                          bounds=(0, 4), method='bounded')
half_q = quantum_thermal(field/2, mass_l)
half_s = smoothed_thermal(field/2)
assert half_s[0] < half_q[0]
other_mass = quantum_thermal(field, oxide_mass)

# Sheet charge if it alone ends the surface field; one subband, two valleys.
sheet = eps_si*sc.epsilon_0*field*1e9/sc.e
states = 2*mass_t*sc.m_e/(np.pi*sc.hbar**2)*sc.k*temp
fermi_kt = np.log(np.expm1(sheet/states))
bottom_filling = 1/(1 + np.exp(-fermi_kt))
image = (sc.e/(16*np.pi*sc.epsilon_0*eps_si*depth_q*1e-9)
         * (eps_si-eps_ox)/(eps_si+eps_ox))
oxide_field = field*10*eps_si/eps_ox


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Longitudinal mass", mass_l, "m0")
show("Temperature", temp, "K")
show("kT", kt, "eV", 5)
show("hbar^2/(2 m0)", kinetic, "eV nm^2", 5)
show("Variance sigma^2", sigma**2, "nm^2")
show("Smoothing length sigma", sigma, "nm")
show("Smoothing length sigma", sigma*10, "angstrom")
show("Thermal wavelength", wavelength, "nm")
for n in (4, 8, 16):
    show(f"Ring sigma, {n} beads", sigma*np.sqrt(12*ring_var[n]), "nm")
for slope, value in operator_var.items():
    show(f"Operator variance*12, s={slope:g}", 12*value, "", 6)
show("Classical lnZ error ratio, hbar halved", ratio_classical)
show("Smoothed lnZ error ratio, hbar halved", ratio_smooth)
show("Surface field (rough)", field*10, "MV/cm")
show("Barrier (rough)", barrier, "eV")
show("Barrier/kT", barrier/kt)
show("Smoothed well minimum position", minimum.x, "nm")
show("Smoothed well minimum energy", minimum.fun, "eV")
show("Quantum ground level", e0, "eV")
show("Quantum second level", e1, "eV")
show("Free energy, classical", -kt*np.log(z_c), "eV")
show("Free energy, smoothed", -kt*np.log(z_s), "eV")
show("Free energy, quantum", -kt*np.log(z_q), "eV")
show("Mean depth, classical", depth_c, "nm")
show("Mean depth, smoothed", depth_s, "nm")
show("Mean depth, quantum", depth_q, "nm")
show("Half field: mean depth, smoothed", half_s[1], "nm")
show("Half field: mean depth, quantum", half_q[1], "nm")
show("Transverse mass", mass_t, "m0")
show("Sigma for transverse mass", smoothing_length(mass_t, temp), "nm")
for t in (250.0, 400.0, hot_temp):
    show(f"Sigma at {t:g} K", smoothing_length(mass_l, t), "nm")
show("Sheet density from surface field", sheet*1e-4, "cm^-2")
show("Subband states times kT", states*1e-4, "cm^-2")
show("Fermi level above subband / kT", fermi_kt)
show("Filling at subband bottom, Fermi", bottom_filling)
show("Filling at subband bottom, Boltzmann", sheet/states)
show("Probability inside oxide", 100*leak, "%")
show("Oxide mass (rough)", oxide_mass, "m0")
show("Ground level with that oxide mass", other_mass[2], "eV")
show("Mean depth with that oxide mass", other_mass[1], "nm")
show("Nonparabolicity (rough)", nonparabolicity, "1/eV")
show("Ground-state kinetic energy", kin0, "eV")
show("Nonparabolic rise of p/v mass", 200*nonparabolicity*kin0, "%")
show("Image energy at quantum mean depth", image*1000, "meV")
show("Oxide field", oxide_field, "MV/cm")
show("Oxide breakdown field (rough)", oxide_breakdown, "MV/cm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Longitudinal mass: 0.916 m0
Temperature: 300 K
kT: 0.025852 eV
hbar^2/(2 m0): 0.0381 eV nm^2
Variance sigma^2: 0.2682 nm^2
Smoothing length sigma: 0.5178 nm
Smoothing length sigma: 5.178 angstrom
Thermal wavelength: 4.496 nm
Ring sigma, 4 beads: 0.5014 nm
Ring sigma, 8 beads: 0.5138 nm
Ring sigma, 16 beads: 0.5168 nm
Operator variance*12, s=1: 0.999805
Operator variance*12, s=2: 0.99982
Operator variance*12, s=3: 0.999845
Classical lnZ error ratio, hbar halved: 4
Smoothed lnZ error ratio, hbar halved: 16.01
Surface field (rough): 0.5 MV/cm
Barrier (rough): 3.1 eV
Barrier/kT: 119.9
Smoothed well minimum position: 1.44 nm
Smoothed well minimum energy: 0.08043 eV
Quantum ground level: 0.1041 eV
Quantum second level: 0.1864 eV
Free energy, classical: 0.05592 eV
Free energy, smoothed: 0.1204 eV
Free energy, quantum: 0.103 eV
Mean depth, classical: 0.517 nm
Mean depth, smoothed: 1.767 nm
Mean depth, quantum: 1.399 nm
Half field: mean depth, smoothed: 2.322 nm
Half field: mean depth, quantum: 1.973 nm
Transverse mass: 0.19 m0
Sigma for transverse mass: 1.137 nm
Sigma at 250 K: 0.5673 nm
Sigma at 400 K: 0.4485 nm
Sigma at 1000 K: 0.2836 nm
Sheet density from surface field: 3.233e+12 cm^-2
Subband states times kT: 4.104e+12 cm^-2
Fermi level above subband / kT: 0.1811
Filling at subband bottom, Fermi: 0.5452
Filling at subband bottom, Boltzmann: 0.7878
Probability inside oxide: 0.0949 %
Oxide mass (rough): 0.5 m0
Ground level with that oxide mass: 0.1057 eV
Mean depth with that oxide mass: 1.43 nm
Nonparabolicity (rough): 0.5 1/eV
Ground-state kinetic energy: 0.03373 eV
Nonparabolic rise of p/v mass: 3.373 %
Image energy at quantum mean depth: 10.99 meV
Oxide field: 1.5 MV/cm
Oxide breakdown field (rough): 10 MV/cm
ALL CHECKS PASSED
```
